**Linear extrapolation of accumulation capacitance**

For strong, nondegenerate, classical accumulation, the program examines \(\sqrt{(dC/dV)/C}=\sqrt{\beta/2}\,(1-C/C_{ox})\), where \(C\) is the measured areal capacitance, \(V\) the gate voltage, \(C_{ox}\) the dielectric capacitance and \(\beta=q/(kT)\). It asserts the elimination of charge symbolically and compares the finite-volume Poisson charge with its closed form. It also asserts the leading corrections for finite band bending and weak degeneracy, the general relation for Fermi–Dirac electrons, and the bias of a local tangent. Schrödinger densities are used to test the hard-wall factor and the local density approximation built on it. For a model Ga₂O₃ capacitor with an input of 0.398 µF/cm², the classical fit gives 0.404 µF/cm², an error of +1.4 %. With Fermi–Dirac statistics and wall repulsion together it gives 0.378 µF/cm², an error of −5.0 %. The temperatures inferred from the intercepts lie above the actual 300 K in all the cases computed, which shows that the fitted range is not fully in the ideal limit.

## Program and output

```python
"""
Result under test: in strong, nondegenerate, classical accumulation
    sqrt((dC/dV)/C) = sqrt(beta/2) * (1 - C/Cox),
so a line through sqrt((dC/dV)/C) plotted against C reaches zero at Cox.
C: measured areal capacitance; V: gate voltage from flat band;
Cox: dielectric areal capacitance; beta = q/(kT).
Q: accumulation charge magnitude; u: band bending divided by kT.
Cs = dQ/d(surface potential); g = dCs/dQ.
Synthetic data come from Poisson's equation, with optional Fermi-Dirac
statistics and repulsion of electrons by a hard wall. SI units internally.
"""
import numpy as np
import sympy as sp
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded, eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import expit

# Input parameters: rough typical Ga2O3 values and a round oxide stack.
temperature = 300.0
eps_semi_rel, eps_ox_rel = 10.0, 9.0
mass_rel = 0.28
doping = 1e22
oxide_thickness = 20e-9
q, kB, hbar = const.e, const.k, const.hbar
thermal_voltage = kB * temperature / q
beta = 1 / thermal_voltage
eps_semi = eps_semi_rel * const.epsilon_0
Cox = eps_ox_rel * const.epsilon_0 / oxide_thickness
mass = mass_rel * const.m_e
wavelength = const.h / np.sqrt(2 * np.pi * mass * kB * temperature)
Nc = 2 / wavelength**3
debye = np.sqrt(eps_semi * thermal_voltage / (q * doping))

# Symbolic elimination, starting from the exponential charge law.
Qs, Q0s, bs, Coxs = sp.symbols("Q Q0 beta Cox", positive=True)
V_symbol = 2 / bs * sp.log(Qs / Q0s) + Qs / Coxs
C_symbol = 1 / sp.diff(V_symbol, Qs)
dC_symbol = sp.diff(C_symbol, Qs) * C_symbol
assert sp.simplify(dC_symbol / C_symbol
                   - bs / 2 * (1 - C_symbol / Coxs)**2) == 0
dCm2_symbol = sp.diff(C_symbol**-2, Qs) * C_symbol
assert sp.simplify((1 / C_symbol - 1 / Coxs)**2 + dCm2_symbol / bs) == 0

# Leading correction to g for the full Boltzmann charge.
us = sp.symbols("u", positive=True)
Q_reduced = sp.sqrt(sp.exp(us) - us - 1)
Cs_reduced = sp.diff(Q_reduced, us)
g_reduced = sp.diff(Cs_reduced, us) / sp.diff(Q_reduced, us)
g_shift = float((2 * g_reduced - 1).subs(us, 8).evalf(40))
assert abs(g_shift / ((2 - 8) * np.exp(-8)) - 1) < 0.03


def fermi(order, eta):
    """Normalized Fermi-Dirac integral from the polylogarithm."""
    return float(mp.re(-mp.polylog(order + 1, -mp.exp(eta))))


def g_over_beta(F, F1, F2):
    """g/beta for Q^2 proportional to F(u), with derivatives F1 and F2."""
    return F2 / F1 - F1 / (2 * F)


z_test = 1e-3
eta_test = np.log(z_test)
g_weak = 2 * g_over_beta(fermi(1.5, eta_test), fermi(0.5, eta_test),
                         fermi(-0.5, eta_test))
assert abs((1 - g_weak) / z_test - 3 / (4 * np.sqrt(2))) < 0.005

# Finite-volume mesh and quadrature over the electron momentum.
stretch = 5.0
x = 12 * debye * np.sinh(stretch * np.linspace(0, 1, 1201)) / np.sinh(stretch)
spacing = np.diff(x)
volume = np.empty_like(x)
volume[0], volume[-1] = spacing[0] / 2, spacing[-1] / 2
volume[1:-1] = (spacing[1:] + spacing[:-1]) / 2
t_step = 0.15
t = t_step * np.arange(1, 45)
weight_bulk = 4 / np.sqrt(np.pi) * t_step * t**2
phase = 4 * np.sqrt(np.pi) * x[:, None] * t / wavelength
# Repulsion has died out beyond three thermal wavelengths.
hole = np.where(x[:, None] < 3 * wavelength, np.sinc(phase / np.pi), 0.0)
weight_wall = weight_bulk * (1 - hole)
eta_boltzmann = np.log(doping / Nc)
eta_fermi = brentq(lambda e: np.sum(weight_bulk * expit(e - t**2))
                   - doping / Nc, -12, 0, xtol=1e-14)


def solve_poisson(voltage, start, use_fermi, use_wall):
    """Return u(x) for a prescribed gate voltage."""
    u = start.copy()
    weights = weight_wall if use_wall else weight_bulk
    eta0 = eta_fermi if use_fermi else eta_boltzmann
    coupling = Cox / eps_semi
    for _ in range(80):
        argument = (u + eta0)[:, None] - t**2
        if use_fermi:
            occupation = expit(argument)
            slope = occupation * (1 - occupation)
        else:
            occupation = np.exp(argument)
            slope = occupation
        excess = Nc / doping * np.sum(weights * occupation, axis=1) - 1
        d_excess = Nc / doping * np.sum(weights * slope, axis=1)
        flux = np.diff(u) / spacing
        residual = np.zeros_like(u)
        residual[0] = flux[0] + coupling * (voltage / thermal_voltage - u[0])
        residual[1:-1] = flux[1:] - flux[:-1]
        residual[:-1] -= volume[:-1] * excess[:-1] / debye**2
        residual[-1] = u[-1]
        band = np.zeros((3, len(u)))
        band[0, 1:] = 1 / spacing
        band[1, 0] = -1 / spacing[0] - coupling
        band[1, 1:-1] = -1 / spacing[1:] - 1 / spacing[:-1]
        band[1, :-1] -= volume[:-1] * d_excess[:-1] / debye**2
        band[1, -1] = 1
        band[2, :-2] = 1 / spacing[:-1]
        step = solve_banded((1, 1), band, -residual)
        u += step
        if np.max(np.abs(step)) < 1e-9:
            return u
    raise RuntimeError("Poisson iteration did not converge")


voltages = np.linspace(0.15, 0.35, 11)


def synthetic_data(use_fermi, use_wall):
    """Charge, capacitance, its derivative, surface u and last profile."""
    h = 0.002
    u = np.zeros_like(x)
    rows = []
    for voltage in voltages:
        charges = []
        for shift in (-h, 0.0, h):
            u = solve_poisson(voltage + shift, u, use_fermi, use_wall)
            charges.append(Cox * (voltage + shift - thermal_voltage * u[0]))
            if shift == 0.0:
                center = u.copy()
        low, mid, high = charges
        rows.append((mid, (high - low) / (2 * h),
                     (high - 2 * mid + low) / h**2, center[0]))
    return (*np.array(rows).T, center)


def extract(C, dC):
    """Line intercepts: Cox estimate and value at C = 0."""
    slope, intercept = np.polyfit(C, np.sqrt(dC / C), 1)
    return -intercept / slope, intercept, slope


def extract_reciprocal(C, dC):
    """Cox estimate from 1/C against sqrt(-d(C^-2)/dV)."""
    return 1 / np.polyfit(np.sqrt(2 * dC / C**3), 1 / C, 1)[1]


classical = synthetic_data(False, False)
degenerate = synthetic_data(True, False)
confined = synthetic_data(False, True)
combined = synthetic_data(True, True)
Q, C, dC, u_surface, _ = classical
Q_closed = np.sqrt(2 * eps_semi * kB * temperature * doping
                   * (np.exp(u_surface) - u_surface - 1))
assert np.allclose(Q, Q_closed, rtol=1e-3)
fit_classical = extract(C, dC)
fit_degenerate = extract(degenerate[1], degenerate[2])
fit_confined = extract(confined[1], confined[2])
fit_combined = extract(combined[1], combined[2])
assert abs(fit_classical[0] / Cox - 1) < 0.02
assert abs(extract_reciprocal(C, dC) / Cox - 1) < 0.02
assert fit_degenerate[0] < fit_classical[0]
assert fit_confined[0] < fit_classical[0]
assert fit_combined[0] < fit_degenerate[0]

# General charge-law identity, using g from Fermi-Dirac integrals.
Cd, dCd, ud = degenerate[1:4]
ratio = Nc / doping
g_fd = np.array([beta * g_over_beta(
    ratio * (fermi(1.5, u + eta_fermi) - fermi(1.5, eta_fermi)) - u,
    ratio * fermi(0.5, u + eta_fermi) - 1,
    ratio * fermi(-0.5, u + eta_fermi)) for u in ud])
yd = np.sqrt(dCd / Cd)
s = 1 - Cd / Cox
assert np.allclose(yd, np.sqrt(g_fd) * s, rtol=3e-3)
# Bias of a local tangent near the upper end of the window.
index = -3
tangent_ratio = (Cd - yd / np.gradient(yd, Cd))[index] / Cox
a = 0.5 * np.gradient(np.log(g_fd), np.log(s))[index]
tangent_formula = 1 - s[index] * a / (1 + a)
assert abs(tangent_ratio - tangent_formula) < 0.003
assert a > 0 and tangent_ratio < 1

# Schrodinger densities test the wall factor and the local approximation.
dx = 0.1e-9
xq = dx * np.arange(1, 800)
hop = wavelength**2 / (4 * np.pi * dx**2)
wall_factor = 1 - np.exp(-4 * np.pi * xq**2 / wavelength**2)


def quantum_density(potential_u):
    """Thermal density divided by doping in a box with hard walls."""
    energy, states = eigh_tridiagonal(
        2 * hop - potential_u, -hop * np.ones(len(xq) - 1),
        select="v", select_range=(-25, 35))
    return wavelength / dx * (states**2 @ np.exp(-energy))


near = xq < 50e-9
flat_density = quantum_density(np.zeros_like(xq))
assert np.max(np.abs(flat_density - wall_factor)[near]) < 0.003
missing_width = np.sum((1 - flat_density)[near]) * dx + dx / 2
assert abs(missing_width / (wavelength / 4) - 1) < 0.01
u_quantum = np.interp(xq, x, confined[4])
sheet_quantum = np.sum(quantum_density(u_quantum)[near])
sheet_local = np.sum((np.exp(u_quantum) * wall_factor)[near])
local_error = sheet_local / sheet_quantum - 1
assert abs(local_error) < 0.15

# Interface traps that stretch the voltage but do not follow the AC signal.
trap_density = 1e16
C_trap = q * trap_density
u_grid = np.linspace(u_surface[0], u_surface[-1], 401)
F_grid = np.exp(u_grid) - u_grid - 1
Q_grid = np.sqrt(2 * eps_semi * kB * temperature * doping * F_grid)
Cs_grid = beta * Q_grid * (np.exp(u_grid) - 1) / (2 * F_grid)
C_grid = Cox * Cs_grid / (Cox + Cs_grid)
V_free = thermal_voltage * u_grid + Q_grid / Cox
V_trap = V_free + C_trap * thermal_voltage * u_grid / Cox
dC_free = np.gradient(C_grid, V_free, edge_order=2)
dC_trap = np.gradient(C_grid, V_trap, edge_order=2)
assert np.allclose(dC_trap / dC_free,
                   (Cox + Cs_grid) / (Cox + Cs_grid + C_trap), rtol=1e-3)
fit_free = extract(C_grid, dC_free)
fit_trap = extract(C_grid, dC_trap)

# Leakage, breakdown and series-resistance estimates.
field = Q[-1] / (eps_ox_rel * const.epsilon_0)
breakdown_field = 5e8
barrier_eV, tunnel_mass_rel = 1.5, 0.3
tunnel_exponent = 2 * quad(lambda d: np.sqrt(
    2 * tunnel_mass_rel * const.m_e * q * (barrier_eV - field * d)) / hbar,
    0, oxide_thickness)[0]
layer_thickness, mobility, frequency = 10e-6, 0.01, 1e5
series_resistance = layer_thickness / (q * doping * mobility)
series_error = (2 * np.pi * frequency * series_resistance * C[-1])**2
assert field < breakdown_field and tunnel_exponent > 20
assert series_error < 1e-3


def percent(value):
    return 100 * (value / Cox - 1)


def fitted_temperature(fit):
    return q / (2 * kB * fit[1]**2)


print(f"Temperature: {temperature:.0f} K; kT/q: {1e3*thermal_voltage:.3f} mV")
print(f"Relative permittivity, Ga2O3 / oxide: {eps_semi_rel:.0f} / {eps_ox_rel:.0f}")
print(f"Effective mass: {mass_rel:.2f} electron masses")
print(f"Doping: {doping*1e-6:.2e} cm^-3")
print(f"Oxide thickness: {oxide_thickness*1e9:.1f} nm")
print(f"Input Cox: {100*Cox:.5f} uF/cm2")
print(f"Conduction-band density Nc: {Nc*1e-6:.3e} cm^-3")
print(f"Debye length: {debye*1e9:.2f} nm")
print(f"Ideal intercept sqrt(beta/2): {np.sqrt(beta/2):.4f} V^-1/2")
print("Classical data: V (V), u, C (uF/cm2), dC/dV (uF/cm2/V), y (V^-1/2)")
for i in (0, 5, 10):
    print(f"  {voltages[i]:.2f}, {u_surface[i]:.3f}, {100*C[i]:.5f}, "
          f"{100*dC[i]:.5f}, {np.sqrt(dC[i]/C[i]):.5f}")
print(f"Classical charge at window ends: {100*Q[0]:.4f}, {100*Q[-1]:.4f} uC/cm2")
print(f"Classical surface density/Nc at ends: {np.exp(u_surface[0])*doping/Nc:.4f}, "
      f"{np.exp(u_surface[-1])*doping/Nc:.4f}")
print(f"Classical line slope: {fit_classical[2]/100:.4f} V^-1/2 per uF/cm2")
print(f"Classical line intercept: {fit_classical[1]:.4f} V^-1/2")
for name, data, fit in (("Classical", classical, fit_classical),
                        ("Fermi-Dirac", degenerate, fit_degenerate),
                        ("Wall repulsion", confined, fit_confined),
                        ("Both effects", combined, fit_combined)):
    print(f"{name}: extracted Cox {100*fit[0]:.5f} uF/cm2, "
          f"error {percent(fit[0]):+.2f} %")
    print(f"  temperature from intercept: {fitted_temperature(fit):.1f} K")
print(f"Reciprocal plot, classical: Cox error {percent(extract_reciprocal(C,dC)):+.2f} %")
print(f"Reciprocal plot, both effects: Cox error "
      f"{percent(extract_reciprocal(combined[1],combined[2])):+.2f} %")
print(f"Fermi-Dirac tangent at {voltages[index]:.2f} V: Cox ratio {tangent_ratio:.4f}")
print(f"Tangent-bias formula: Cox ratio {tangent_formula:.4f}")
print(f"Thermal wavelength: {wavelength*1e9:.3f} nm")
print(f"Missing width lambda/4: {wavelength*1e9/4:.3f} nm")
C_dark = 1 / (1 / Cox + wavelength / (4 * eps_semi))
print(f"Cox in series with missing width: {100*C_dark:.5f} uF/cm2")
print(f"Local wall model minus Schrodinger sheet density: {100*local_error:+.2f} %")
print(f"Trap density: {trap_density*1e-4:.1e} cm^-2 eV^-1")
print(f"Trap stretch-out change in extracted Cox: {100*(fit_trap[0]/fit_free[0]-1):+.2f} %")
print(f"Trap stretch-out temperature from intercept: {fitted_temperature(fit_trap):.1f} K")
print(f"Largest oxide field: {field*1e-8:.4f} MV/cm")
print(f"Rough breakdown field: {breakdown_field*1e-8:.1f} MV/cm")
print(f"Tunnel barrier: {barrier_eV:.1f} eV; mass: {tunnel_mass_rel:.1f} electron masses")
print(f"Tunnelling exponent: {tunnel_exponent:.1f} (dimensionless)")
print(f"Series layer: {layer_thickness*1e6:.0f} um; mobility: {mobility*1e4:.0f} cm2/Vs")
print(f"Series resistance: {series_resistance*1e4:.3e} ohm cm2")
print(f"Series-resistance C error at {frequency/1e3:.0f} kHz: {100*series_error:.2e} %")
print("verified")
```

Running it gives:

```
Temperature: 300 K; kT/q: 25.852 mV
Relative permittivity, Ga2O3 / oxide: 10 / 9
Effective mass: 0.28 electron masses
Doping: 1.00e+16 cm^-3
Oxide thickness: 20.0 nm
Input Cox: 0.39844 uF/cm2
Conduction-band density Nc: 3.718e+18 cm^-3
Debye length: 37.80 nm
Ideal intercept sqrt(beta/2): 4.3978 V^-1/2
Classical data: V (V), u, C (uF/cm2), dC/dV (uF/cm2/V), y (V^-1/2)
  0.15, 2.816, 0.25710, 0.56874, 1.48733
  0.25, 3.955, 0.30118, 0.33157, 1.04924
  0.35, 4.763, 0.32697, 0.19826, 0.77869
Classical charge at window ends: 0.0308, 0.0904 uC/cm2
Classical surface density/Nc at ends: 0.0450, 0.3151
Classical line slope: -10.1720 V^-1/2 per uF/cm2
Classical line intercept: 4.1095 V^-1/2
Classical: extracted Cox 0.40400 uF/cm2, error +1.40 %
  temperature from intercept: 343.6 K
Fermi-Dirac: extracted Cox 0.39470 uF/cm2, error -0.94 %
  temperature from intercept: 322.4 K
Wall repulsion: extracted Cox 0.38511 uF/cm2, error -3.34 %
  temperature from intercept: 381.6 K
Both effects: extracted Cox 0.37846 uF/cm2, error -5.01 %
  temperature from intercept: 364.3 K
Reciprocal plot, classical: Cox error +1.45 %
Reciprocal plot, both effects: Cox error -4.98 %
Fermi-Dirac tangent at 0.31 V: Cox ratio 0.9779
Tangent-bias formula: Cox ratio 0.9779
Thermal wavelength: 8.133 nm
Missing width lambda/4: 2.033 nm
Cox in series with missing width: 0.36504 uF/cm2
Local wall model minus Schrodinger sheet density: +1.71 %
Trap density: 1.0e+12 cm^-2 eV^-1
Trap stretch-out change in extracted Cox: +1.41 %
Trap stretch-out temperature from intercept: 409.8 K
Largest oxide field: 0.1134 MV/cm
Rough breakdown field: 5.0 MV/cm
Tunnel barrier: 1.5 eV; mass: 0.3 electron masses
Tunnelling exponent: 132.1 (dimensionless)
Series layer: 10 um; mobility: 100 cm2/Vs
Series resistance: 6.242e-03 ohm cm2
Series-resistance C error at 100 kHz: 1.64e-04 %
verified
```
